# Piezoelectric field of a strained InGaAs well on (111) and (001) GaAs: a numerical check

```python
# Piezoelectric field of a coherently strained zincblende well.
# Result under test, for growth along [111] and zero displacement field,
# with the feedback of the field on the strain neglected:
#   s_xy = -m (C11 + 2 C12) / (C11 + 2 C12 + 4 C44)
#   P = 2 sqrt(3) e14 s_xy,   E = -P / permittivity
# For growth along [001] the off-diagonal strains in the cubic axes,
# P and E all vanish; the tetragonal strain still has shear in rotated axes.
# m: in-plane misfit strain; s: tensor strain in cubic axes;
# C11, C12, C44: elastic constants; e14: piezoelectric constant;
# P: polarisation; E: electric field; n: unit growth normal.
# The strain is s = m*identity + symmetric part of (b outer n), b free.
import itertools
import numpy as np
from scipy.constants import epsilon_0, elementary_charge

N111 = np.ones(3) / np.sqrt(3)
N001 = np.array([0.0, 0.0, 1.0])


def strain_tensor(b, n, m):
    return m * np.eye(3) + (np.outer(b, n) + np.outer(n, b)) / 2


def polarisation(s, e14):
    return 2 * e14 * np.array([s[1, 2], s[0, 2], s[0, 1]])


def energy_density(b, n, m, C, e14=0.0, permittivity=1.0):
    """Elastic energy plus depolarisation energy at D = 0 (SI units)."""
    C11, C12, C44 = C
    s = strain_tensor(b, n, m)
    xx, yy, zz = np.diag(s)
    elastic = C11 * (xx**2 + yy**2 + zz**2) / 2
    elastic += C12 * (xx * yy + yy * zz + zz * xx)
    elastic += 2 * C44 * (s[0, 1]**2 + s[1, 2]**2 + s[0, 2]**2)
    normal_P = polarisation(s, e14) @ n
    return elastic + normal_P**2 / (2 * permittivity)


def relaxed_strain(n, m, C, e14=0.0, permittivity=1.0):
    """Minimise the energy; differences are exact for a quadratic."""
    def U(b):
        return energy_density(b, n, m, C, e14, permittivity)
    unit = np.eye(3)
    gradient = np.array([(U(u) - U(-u)) / 2 for u in unit])
    hessian = np.array([[U(u + v) - U(u) - U(v) + U(np.zeros(3))
                         for v in unit] for u in unit])
    assert np.linalg.eigvalsh(hessian).min() > 0
    return strain_tensor(np.linalg.solve(hessian, -gradient), n, m)


def shear_111(m, C):
    bulk = C[0] + 2 * C[1]
    return -m * bulk / (bulk + 4 * C[2])


def feedback_k2(C, e14, permittivity):
    return 4 * e14**2 / (permittivity * (C[0] + 2 * C[1] + 4 * C[2]))


def poisson_fields(P, eps_w, eps_b, width_w, width_b, step):
    """Fields in well and barrier with equal potentials at both ends."""
    nw, nb = round(width_w / step), round(width_b / step / 2)
    eps = np.r_[np.full(nb, eps_b), np.full(nw, eps_w), np.full(nb, eps_b)]
    pol = np.r_[np.zeros(nb), np.full(nw, P), np.zeros(nb)]
    g = eps / epsilon_0
    matrix = np.diag(g[:-1] + g[1:])
    matrix -= np.diag(g[1:-1], 1) + np.diag(g[1:-1], -1)
    source = -(pol[1:] - pol[:-1]) * step / epsilon_0
    potential = np.r_[0.0, np.linalg.solve(matrix, source), 0.0]
    field = -np.diff(potential) / step
    return field[nb + nw // 2], field[nb // 2]


# Rounded inputs for the worked example
indium = 0.10
full_misfit = 0.072
C = np.array([120.0, 53.0, 57.0]) * 1e9
e14 = -0.15
eps_rel = 13.0
eps_w = eps_rel * epsilon_0
width_w, width_b = 10e-9, 200e-9
m = 1 / (1 + full_misfit * indium) - 1

# Relaxed strain against the closed formulas, for several crystals
rng = np.random.default_rng(4)
crystals = [C] + [rng.uniform([80, 35, 35], [140, 60, 75]) * 1e9
                  for _ in range(5)]
for K in crystals:
    s = relaxed_strain(N111, m, K)
    shear = shear_111(m, K)
    expected = (m + shear) * np.eye(3) + shear * (np.ones((3, 3)) - np.eye(3))
    assert np.allclose(s, expected, rtol=0, atol=1e-12)
    P_vec = polarisation(s, e14)
    assert np.allclose(P_vec, 2 * np.sqrt(3) * e14 * shear * N111,
                       rtol=0, atol=1e-12)
    # Reversing the growth normal leaves the crystal-fixed vector alone
    reverse = polarisation(relaxed_strain(-N111, m, K), e14)
    assert np.allclose(reverse, P_vec, rtol=0, atol=1e-12)
    # Feedback of the field on the strain
    s_fb = relaxed_strain(N111, m, K, e14, eps_w)
    ratio = (polarisation(s_fb, e14) @ N111) / (P_vec @ N111)
    assert abs(ratio - 1 / (1 + feedback_k2(K, e14, eps_w))) < 1e-9
    # Growth along [001]
    s0 = relaxed_strain(N001, m, K, e14, eps_w)
    tetragonal = np.diag([m, m, -2 * K[1] / K[0] * m])
    assert np.allclose(s0, tetragonal, rtol=0, atol=1e-12)
    assert np.linalg.norm(polarisation(s0, e14)) < 1e-12

# The 24 tetrahedral operations: signed permutations preserving x*y*z
operations = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        if np.prod(signs) == 1:
            operations.append(np.diag(signs) @ np.eye(3)[list(perm)])
assert len(operations) == 24

# Symmetry average of an arbitrary piezoelectric tensor
T = rng.normal(size=(3, 3, 3))
T = (T + T.transpose(0, 2, 1)) / 2
average = sum(np.einsum('ia,jb,kc,abc->ijk', R, R, R, T)
              for R in operations) / 24
all_different = np.zeros((3, 3, 3))
for perm in itertools.permutations(range(3)):
    all_different[perm] = 1
assert abs(average[0, 1, 2]) > 1e-3
assert np.allclose(average, average[0, 1, 2] * all_different, atol=1e-12)


def allowed_polarisation(s):
    """Projector on vectors left unchanged by the strained crystal."""
    kept = [R for R in operations if np.allclose(R @ s @ R.T, s,
                                                 rtol=0, atol=1e-10)]
    return sum(kept) / len(kept), len(kept)


s111 = relaxed_strain(N111, m, C)
s001 = relaxed_strain(N001, m, C)
projector111, count111 = allowed_polarisation(s111)
projector001, count001 = allowed_polarisation(s001)
assert np.allclose(projector111, np.outer(N111, N111), atol=1e-12)
assert np.allclose(projector001, 0, atol=1e-12)

# Electrostatics: discrete Poisson equation against the formula
P = polarisation(s111, e14) @ N111
for eps_b in (eps_w, 0.7 * eps_w):
    for wb in (width_b, 40e-9):
        Ew, Eb = poisson_fields(P, eps_w, eps_b, width_w, wb, 0.5e-9)
        formula = -P / (eps_w + eps_b * width_w / wb)
        assert abs(Ew / formula - 1) < 1e-8
        assert abs(Eb / (-formula * width_w / wb) - 1) < 1e-8

E = -P / eps_w
k2 = feedback_k2(C, e14, eps_w)
E_finite, E_barrier = poisson_fields(P, eps_w, eps_w, width_w,
                                     width_b, 0.5e-9)
P001 = np.linalg.norm(polarisation(s001, e14))
E001 = abs(polarisation(s001, e14) @ N001) / eps_w
assert 5e4 < abs(E) / 100 < 5e5
assert E001 / 100 < 1e-3

print("INPUTS (rounded)")
print(f"indium fraction: {indium:.2f}")
print(f"full InAs-GaAs misfit relative to GaAs: {100*full_misfit:.1f} %")
print(f"C11, C12, C44: {C[0]/1e9:.0f}, {C[1]/1e9:.0f}, {C[2]/1e9:.0f} GPa")
print(f"e14: {e14:.2f} C/m^2")
print(f"relative permittivity: {eps_rel:.0f}")
print(f"well width: {width_w*1e9:.0f} nm")
print(f"total barrier width, finite case: {width_b*1e9:.0f} nm")
print("GROWTH ALONG [111]")
print(f"in-plane misfit strain m: {100*m:.4f} %")
print(f"C11 + 2 C12: {(C[0]+2*C[1])/1e9:.0f} GPa")
print(f"C11 + 2 C12 + 4 C44: {(C[0]+2*C[1]+4*C[2])/1e9:.0f} GPa")
print(f"tensor shear strain s_xy: {100*s111[0, 1]:.4f} %")
print(f"strain along the normal: {100*(N111 @ s111 @ N111):.4f} %")
print(f"polarisation along [111]: {P*1e3:.4f} mC/m^2")
print(f"interface charge number: {abs(P)/elementary_charge/1e4:.3e} cm^-2")
print(f"field along [111], thick barriers: {E/100:.4e} V/cm")
print(f"same field: {E/1e6:.3f} MV/m")
print(f"size of potential drop across well: {abs(E)*width_w*1e3:.1f} mV")
print(f"feedback constant k^2: {k2:.3e}")
print(f"field with feedback: {E/(1+k2)/100:.4e} V/cm")
print(f"well field, finite barriers: {E_finite/100:.4e} V/cm")
print(f"barrier field, finite barriers: {E_barrier/100:.4e} V/cm")
print(f"tetrahedral operations kept: {count111} of {len(operations)}")
print("GROWTH ALONG [001]")
print(f"strain along the normal: {100*s001[2, 2]:.4f} %")
print(f"largest off-diagonal strain, cubic axes: {np.abs(s001-np.diag(np.diag(s001))).max():.1e}")
print(f"size of polarisation: {P001:.1e} C/m^2")
print(f"size of piezoelectric field: {E001/100:.1e} V/cm")
print(f"tetrahedral operations kept: {count001} of {len(operations)}")
print("done: every assertion held")
```

Output:

```
INPUTS (rounded)
indium fraction: 0.10
full InAs-GaAs misfit relative to GaAs: 7.2 %
C11, C12, C44: 120, 53, 57 GPa
e14: -0.15 C/m^2
relative permittivity: 13
well width: 10 nm
total barrier width, finite case: 200 nm
GROWTH ALONG [111]
in-plane misfit strain m: -0.7149 %
C11 + 2 C12: 226 GPa
C11 + 2 C12 + 4 C44: 454 GPa
tensor shear strain s_xy: 0.3559 %
strain along the normal: 0.3527 %
polarisation along [111]: -1.8491 mC/m^2
interface charge number: 1.154e+12 cm^-2
field along [111], thick barriers: 1.6064e+05 V/cm
same field: 16.064 MV/m
size of potential drop across well: 160.6 mV
feedback constant k^2: 1.722e-03
field with feedback: 1.6037e+05 V/cm
well field, finite barriers: 1.5299e+05 V/cm
barrier field, finite barriers: -7.6496e+03 V/cm
tetrahedral operations kept: 6 of 24
GROWTH ALONG [001]
strain along the normal: 0.6315 %
largest off-diagonal strain, cubic axes: 5.1e-19
size of polarisation: 2.1e-19 C/m^2
size of piezoelectric field: 0.0e+00 V/cm
tetrahedral operations kept: 8 of 24
done: every assertion held
```
